**Leapfrog and forward Euler for square-lattice cyclotron orbits**

With $X=k_xa$, $Y=k_ya$, $h=\varepsilon/2t$ and scaled step $s=\omega_0\Delta t$, where $\omega_0=2ta^2eB/\hbar^2$, the motion is $\dot X=-\sin Y$, $\dot Y=\sin X$. The program asserts that the period $4K(1-h^2/4)$ agrees with the derivative of the orbit area and with the Lorentz force integrated in SI units. It also asserts the area law for Harper-matrix levels, the Jacobians of both maps, and the $s^2$ and $s^4$ scaling of leapfrog's energy and shadow-energy errors. Further assertions cover leapfrog's period shift, Euler's energy change per step and per orbit, and the failure of leapfrog at large steps. In the example, leapfrog's energy error stays within 0.061 meV for 1000 periods, while its phase runs ahead of the exact motion by 0.027 of a turn. Euler's error reaches 28.9 meV after one period and saturates at 72.1 meV, the distance to the saddle energy. A double-precision Euler run is found outside its cell after 10,554 steps, a count that itself depends on rounding, while a 58-digit run is still inside after 11,554, which identifies rounding as the cause.

## Numerical verification

```python
"""
Cyclotron motion on a square lattice, with kx and ky as conjugate variables.
Band: E = -2 t (cos kx a + cos ky a); electron charge -e; field B along +z.
Scaled symbols: X = kx a, Y = ky a, h = E/(2t), phi = a^2 e B/hbar,
w0 = 2 t phi/hbar, tau = w0*time, s = w0*time step.
Claim: dX/dtau = -sin Y, dY/dtau = sin X. Leapfrog conserves
h + s^2 G up to order s^4, G = sin^2 X cos Y/12 - sin^2 Y cos X/24, so its
energy error stays bounded (small s, away from h = 0). Forward Euler drifts
towards h = 0 at a rate proportional to s, and its energy saturates there.
"""
import math
import numpy as np
import sympy as sp
from mpmath import mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipk


def energy(x, y):
    return -np.cos(x) - np.cos(y)


def shadow_term(x, y):
    return np.sin(x)**2*np.cos(y)/12 - np.sin(y)**2*np.cos(x)/24


def leapfrog(x, y, s, n):
    xs, ys = [x], [y]
    sin_y = math.sin(y)
    for _ in range(n):
        x_half = x - 0.5*s*sin_y
        y += s*math.sin(x_half)
        sin_y = math.sin(y)
        x = x_half - 0.5*s*sin_y
        xs.append(x)
        ys.append(y)
    return np.array(xs), np.array(ys)


def euler(x, y, s, n):
    xs, ys = [x], [y]
    for _ in range(n):
        x, y = x - s*math.sin(y), y + s*math.sin(x)
        xs.append(x)
        ys.append(y)
    return np.array(xs), np.array(ys)


def period(h):
    """Exact scaled period of a closed orbit."""
    return 4*ellipk(1 - h*h/4)


nodes, weights = np.polynomial.legendre.leggauss(400)
theta = (nodes + 1)*np.pi/4
theta_w = weights*np.pi/4


def orbit_area(h, r=0.0):
    """Area in the (X, Y) plane inside the orbit; r = |t'|/t."""
    x_max = math.acos(-(1 + h)/(1 - 2*r))
    x = x_max*np.sin(theta)
    cos_y = np.clip(-(h + np.cos(x))/(1 - 2*r*np.cos(x)), -1, 1)
    return 4*np.sum(theta_w*x_max*np.cos(theta)*np.arccos(cos_y))


def area_period(h, r=0.0, d=1e-4):
    return (orbit_area(h + d, r) - orbit_area(h - d, r))/(2*d)


def measured_period(x, y, s):
    i = np.where((y[:-1] < 0) & (y[1:] >= 0) & (x[:-1] > 0))[0]
    times = s*(i - y[i]/(y[i + 1] - y[i]))
    return (times[-1] - times[0])/(len(times) - 1)


def tunnel_exponent(h, phi):
    """WKB exponent between neighbouring orbits, probability exp(-value)."""
    edge = math.acos(-1 - h)
    f = lambda x: math.acosh(max(1.0, -h - math.cos(x)))
    return 4/phi*quad(f, edge, math.pi)[0]


# ---- inputs, rough values for a heavily overdoped cuprate plane ----
a_nm, t_eV, field_T, holes = 0.38, 0.10, 45.0, 0.30
temp_K, life_ps, dt_ps = 4.0, 0.1, 0.02
second_ratio, interlayer_eV, n_periods = 0.12, 0.005, 1000
e, hbar = const.e, const.hbar
a = a_nm*1e-9
phi = a*a*e*field_T/hbar
w0 = 2*t_eV*e*phi/hbar
s = w0*dt_ps*1e-12
scale_meV = 2*t_eV*1e3
target = 4*np.pi**2*(1 - holes)/2
h0 = brentq(lambda h: orbit_area(h) - target, -1.99, -0.01)
y0 = math.acos(-1 - h0)
T0 = period(h0)
T_ps = T0/w0*1e12

# ---- exact period: derivative of the orbit area against elliptic form ----
for h in (-1.7, -1.0, h0):
    assert abs(area_period(h)/period(h) - 1) < 1e-5

# ---- Lorentz force in SI units, velocity by finite differences ----
def band_J(kx, ky):
    return -2*t_eV*e*(math.cos(kx*a) + math.cos(ky*a))


def lorentz(_, k):
    d = 1e-4/a
    vx = (band_J(k[0] + d, k[1]) - band_J(k[0] - d, k[1]))/(2*d*hbar)
    vy = (band_J(k[0], k[1] + d) - band_J(k[0], k[1] - d))/(2*d*hbar)
    force = -e*np.cross([vx, vy, 0.0], [0.0, 0.0, field_T])
    return force[:2]/hbar


T_s = T0/w0
sol = solve_ivp(lorentz, (0, T_s), [0.0, y0/a], method="DOP853",
                rtol=1e-8, atol=10.0, t_eval=[T_s/4, T_s])
assert np.allclose(sol.y[:, 0]*a, [-y0, 0], atol=1e-4)
assert np.allclose(sol.y[:, 1]*a, [0, y0], atol=1e-4)

# ---- quantum check of conjugacy: Harper matrix against orbit areas ----
q = 60
harper = np.diag(-np.cos(2*np.pi*np.arange(q)/q))
for j in range(q):
    harper[j, (j + 1) % q] -= 0.5
    harper[(j + 1) % q, j] -= 0.5
levels = np.linalg.eigvalsh(harper)[:6]
quanta = np.array([orbit_area(v) for v in levels])/(2*np.pi*2*np.pi/q)
# leading-order rule: remaining corrections are of order 2 pi/q times 0.1
assert np.max(np.abs(quanta - np.arange(6) - 0.5)) < 0.01

# ---- Jacobians of the two maps, by symbolic differentiation ----
X, Y, S = sp.symbols("X Y S", real=True)
xh = X - S*sp.sin(Y)/2
yn = Y + S*sp.sin(xh)
xn = xh - S*sp.sin(yn)/2
det_leap = sp.Matrix([xn, yn]).jacobian([X, Y]).det()
assert sp.simplify(sp.expand(det_leap) - 1) == 0
det_eul = sp.Matrix([X - S*sp.sin(Y), Y + S*sp.sin(X)]).jacobian([X, Y]).det()
assert sp.simplify(det_eul - 1 - S**2*sp.cos(X)*sp.cos(Y)) == 0

# ---- order of energy error and of shadow-energy error ----
spread, shadow_spread = [], []
for step in (0.2, 0.1):
    x, y = leapfrog(0.0, y0, step, int(40*T0/step))
    spread.append(np.ptp(energy(x, y)))
    shadow_spread.append(np.ptp(energy(x, y) + step**2*shadow_term(x, y)))
energy_ratio = spread[0]/spread[1]
shadow_ratio = shadow_spread[0]/shadow_spread[1]
assert 3.8 < energy_ratio < 4.2
assert 14 < shadow_ratio < 18

# ---- period shift of leapfrog ----
m0 = 1 - h0*h0/4
u = math.sqrt((2 + h0)/(-h0))*np.cos(theta)
cos_x = (1 - u*u)/(1 + u*u)
loop_cc = 4*np.sum(theta_w*cos_x*(-h0 - cos_x)/np.sqrt(1 - m0*np.sin(theta)**2))
dT_dh = (period(h0 + 1e-5) - period(h0 - 1e-5))/2e-5
shift_coeff = dT_dh*shadow_term(0.0, y0) - loop_cc/24
test_step = 0.03
x, y = leapfrog(0.0, y0, test_step, int(200*T0/test_step))
shift_seen = (measured_period(x, y, test_step) - T0)/test_step**2
assert abs(shift_seen/shift_coeff - 1) < 0.03

# ---- Euler: energy change of one step, over the whole zone ----
grid = np.linspace(-np.pi, np.pi, 301)
gx, gy = np.meshgrid(grid, grid)
small = 1e-3
change = energy(gx - small*np.sin(gy), gy + small*np.sin(gx)) - energy(gx, gy)
law = -0.5*energy(gx, gy)*(1 - np.cos(gx)*np.cos(gy))
assert np.max(np.abs(change/small**2 - law)) < 1e-3
after = energy(gx - s*np.sin(gy), gy + s*np.sin(gx))
assert np.all(after**2 <= energy(gx, gy)**2 + 1e-14)
# the line X + Y = pi is invariant even for a large step
lx, ly = euler(2.0, math.pi - 2.0, 0.7, 10)
assert np.max(np.abs(lx + ly - math.pi)) < 1e-12

# ---- long runs of both methods with the example's step ----
n = int(round(n_periods*T0/s))
lx, ly = leapfrog(0.0, y0, s, n)
ex, ey = euler(0.0, y0, s, n)
leap_err = (energy(lx, ly) - h0)*scale_meV
eul_err = (energy(ex, ey) - h0)*scale_meV
orbit_x = np.linspace(0, y0, 20001)
orbit_y = np.arccos(np.clip(-h0 - np.cos(orbit_x), -1, 1))
g_diff = shadow_term(orbit_x, orbit_y) - shadow_term(0.0, y0)
bound = s*s*np.max(np.abs(g_diff))*scale_meV
leap_max = np.max(np.abs(leap_err))
first_max = np.max(np.abs(leap_err[:n//10]))
last_max = np.max(np.abs(leap_err[-n//10:]))
assert abs(leap_max/bound - 1) < 0.02
assert abs(last_max/first_max - 1) < 0.01
assert abs(eul_err[-1] + h0*scale_meV) < 1e-6
leap_period_error = measured_period(lx, ly, s)/T0 - 1

# ---- Euler stays in its cell |X| + |Y| < pi, apart from rounding ----
# In double precision the point may leave only when |h| is at rounding level;
# with enough digits it must still be inside after that step.
outside = np.flatnonzero(np.abs(ex) + np.abs(ey) > math.pi + 1e-9)
exit_step = int(outside[0]) if len(outside) else n
if len(outside):
    assert abs(energy(ex[exit_step], ey[exit_step])) < 1e-12
precise_steps = min(exit_step + 1000, n)
mp.dps = 40 + int(s*s*precise_steps/math.log(10))
px, py, ps = mp.mpf(0), mp.mpf(y0), mp.mpf(s)
cell_edge = +mp.pi
for _ in range(precise_steps):
    px, py = px - ps*mp.sin(py), py + ps*mp.sin(px)
    assert abs(px) + abs(py) < cell_edge


def at(err, time_ps):
    return err[int(round(time_ps/dt_ps))]


# ---- Euler gain per orbit from the enclosed-area integral ----
def strip(x):
    return math.cos(x)*math.sqrt(max(0.0, 1 - (h0 + math.cos(x))**2))


area_cc = 4*quad(strip, 0, y0)[0]
s_match = bound/scale_meV/area_cc
fx, fy = euler(0.0, y0, s_match, int(round(T0/s_match)))
match_err = (energy(fx[-1], fy[-1]) - h0)*scale_meV
assert abs(match_err/bound - 1) < 0.01

# ---- where leapfrog fails ----
bx, by = leapfrog(1e-6, 0.0, 1.9, 2000)
assert np.max(np.abs(bx) + np.abs(by)) < 1e-5
bx, by = leapfrog(1e-6, 0.0, 2.1, 2000)
assert np.max(np.abs(bx) + np.abs(by)) > 0.1
cx, cy = leapfrog(1e-3, math.pi, 1.5, 50000)
wander = max(np.ptp(cx), np.ptp(cy))/(2*np.pi)
assert wander > 2

# ---- neglected effects ----
h_second = brentq(lambda h: orbit_area(h, second_ratio) - target,
                  -2 + 2*second_ratio + 0.01, -2*second_ratio - 0.001)
second_change = area_period(h_second, second_ratio)/T0 - 1
kT_meV = const.k*temp_K/e*1e3
zeeman_meV = const.physical_constants["Bohr magneton"][0]*field_T/e*1e3


def shift_percent(meV):
    return 100*(period(h0 + meV/scale_meV)/T0 - 1)


exponent = tunnel_exponent(h0, phi)
assert abs(tunnel_exponent(-0.01, phi)*phi/(2*np.pi*0.01) - 1) < 0.01
mass_ratio = e*field_T*T_s/(2*np.pi)/const.m_e

print(f"lattice constant a = {a_nm} nm; hopping t = {t_eV} eV")
print(f"field = {field_T} T; holes per cell = {holes}")
print(f"temperature = {temp_K} K; scattering time = {life_ps} ps")
print(f"time step = {dt_ps} ps; run length = {n_periods} periods, {n} steps")
print(f"phi = a^2 e B/hbar = {phi:.5f} (no unit)")
print(f"w0 = {w0*1e-12:.4f} rad/ps; scaled step s = {s:.5f} (no unit)")
print(f"Fermi level h = {h0:.5f} (no unit); E = {h0*scale_meV:.2f} meV")
print(f"start point: X = 0, Y = {y0:.5f} rad")
print(f"elliptic parameter m = {m0:.5f}; K(m) = {T0/4:.5f}")
print(f"scaled period = {T0:.4f} (no unit); period = {T_ps:.4f} ps")
print(f"steps per period = {T0/s:.1f}; cyclotron mass = {mass_ratio:.3f} m_e")
print("Harper levels, area/(2 pi phi), n=0..5:",
      " ".join(f"{v:.4f}" for v in quanta))
print(f"halving step: energy spread ratio = {energy_ratio:.3f}")
print(f"halving step: shadow spread ratio = {shadow_ratio:.2f}")
print(f"leapfrog max energy error, predicted = {bound:.5f} meV")
print(f"leapfrog max energy error, whole run = {leap_max:.5f} meV")
print(f"  in first tenth = {first_max:.5f} meV; last = {last_max:.5f} meV")
print(f"period shift/s^2: formula = {shift_coeff:.5f}, run = {shift_seen:.5f}")
print(f"leapfrog relative period error = {leap_period_error:.3e} (no unit)")
print(f"  summed over the run = {leap_period_error*n_periods:.4f} periods")
print(f"enclosed integral of cosX cosY = {area_cc:.4f} (no unit)")
print(f"Euler first-order gain per orbit = {s*area_cc*scale_meV:.3f} meV")
for label, time in (("1 ps", 1.0), ("1 period", T_ps), ("3 periods", 3*T_ps),
                    ("10 periods", 10*T_ps)):
    print(f"energy error at {label}: Euler = {at(eul_err, time):.4f} meV, "
          f"leapfrog = {at(leap_err, time):.5f} meV")
print(f"Euler error at end of run = {eul_err[-1]:.4f} meV")
print(f"Euler, double precision: first found outside cell at step {exit_step}")
print(f"Euler, {mp.dps} digits: still inside after {precise_steps} steps")
print(f"Euler step matching leapfrog bound = {s_match/w0*1e15:.4f} fs")
print(f"  Euler error after one orbit with it = {match_err:.5f} meV")
print(f"  step-count ratio Euler/leapfrog = {s/s_match:.0f}")
print(f"leapfrog stability limit at band bottom, s=2: {2e12/w0:.4f} ps")
print(f"saddle start, s=1.5: wanders over {wander:.1f} zone widths (rounding-dependent)")
print(f"w_c * scattering time = {2*np.pi*life_ps/T_ps:.4f} (no unit)")
print(f"turns per scattering time = {life_ps/T_ps:.4f}")
print(f"|t'|/t = {second_ratio}: period change = {100*second_change:.2f} %")
print(f"Zeeman shift = {zeeman_meV:.3f} meV: "
      f"period change = {shift_percent(zeeman_meV):.2f} %")
print(f"interlayer hopping = {interlayer_eV*1e3:.1f} meV, shift by twice it: "
      f"period change = {shift_percent(2e3*interlayer_eV):.2f} %")
print(f"k_B T = {kT_meV:.4f} meV: period change = {shift_percent(kT_meV):.3f} %")
print(f"Landau spacing = {2*np.pi*hbar/T_s/e*1e3:.4f} meV; "
      f"distance to saddle = {-h0*scale_meV:.2f} meV")
print(f"WKB tunnelling exponent = {exponent:.1f} (no unit)")
print("all tests passed")
```

It prints:

```
lattice constant a = 0.38 nm; hopping t = 0.1 eV
field = 45.0 T; holes per cell = 0.3
temperature = 4.0 K; scattering time = 0.1 ps
time step = 0.02 ps; run length = 1000 periods, 207818 steps
phi = a^2 e B/hbar = 0.00987 (no unit)
w0 = 2.9997 rad/ps; scaled step s = 0.05999 (no unit)
Fermi level h = -0.36053 (no unit); E = -72.11 meV
start point: X = 0, Y = 2.26460 rad
elliptic parameter m = 0.96750; K(m) = 3.11697
scaled period = 12.4679 (no unit); period = 4.1564 ps
steps per period = 207.8; cyclotron mass = 5.236 m_e
Harper levels, area/(2 pi phi), n=0..5: 0.4967 1.4967 2.4966 3.4965 4.4965 5.4964
halving step: energy spread ratio = 4.010
halving step: shadow spread ratio = 16.09
leapfrog max energy error, predicted = 0.06122 meV
leapfrog max energy error, whole run = 0.06123 meV
  in first tenth = 0.06123 meV; last = 0.06123 meV
period shift/s^2: formula = -0.09391, run = -0.09390
leapfrog relative period error = -2.710e-05 (no unit)
  summed over the run = -0.0271 periods
enclosed integral of cosX cosY = 2.9914 (no unit)
Euler first-order gain per orbit = 35.894 meV
energy error at 1 ps: Euler = 8.1206 meV, leapfrog = -0.05351 meV
energy error at 1 period: Euler = 28.9413 meV, leapfrog = 0.00000 meV
energy error at 3 periods: Euler = 58.1463 meV, leapfrog = 0.00002 meV
energy error at 10 periods: Euler = 71.9443 meV, leapfrog = 0.00000 meV
Euler error at end of run = 72.1064 meV
Euler, double precision: first found outside cell at step 10554
Euler, 58 digits: still inside after 11554 steps
Euler step matching leapfrog bound = 0.0341 fs
  Euler error after one orbit with it = 0.06120 meV
  step-count ratio Euler/leapfrog = 586
leapfrog stability limit at band bottom, s=2: 0.6667 ps
saddle start, s=1.5: wanders over 29.4 zone widths (rounding-dependent)
w_c * scattering time = 0.1512 (no unit)
turns per scattering time = 0.0241
|t'|/t = 0.12: period change = 22.56 %
Zeeman shift = 2.605 meV: period change = 1.15 %
interlayer hopping = 5.0 meV, shift by twice it: period change = 4.67 %
k_B T = 0.3447 meV: period change = 0.150 %
Landau spacing = 0.9950 meV; distance to saddle = 72.11 meV
WKB tunnelling exponent = 230.1 (no unit)
all tests passed
```
